# Margin comments on the Irwin relation

**The statement under comment.** A crack in an isotropic, linearly elastic solid in plane strain carries the stress intensities $K_I$, $K_{II}$, $K_{III}$. When it advances straight ahead, it releases the energy

$$G=\frac{1-\nu^2}{E}\left(K_I^2+K_{II}^2\right)+\frac{K_{III}^2}{2\mu}$$

per unit of new crack area. Comments 1 and 2 fix the terms, 3 to 5 derive the relation by crack closure, 6 to 8 derive it again from the energy flux into the tip, 9 and 10 apply it to a glass plate, and 11 lists the premises.

## Terms and fields

### 1. On "energy release rate"

The crack lies on $x_2=0$, $x_1<0$, its front is the $x_3$ axis, and $(r,\theta)$ are polar coordinates about the tip with $-\pi\le\theta\le\pi$. All fields are independent of $x_3$. In-plane loading has $\varepsilon_{33}=0$; mode III adds a displacement $u_3(x_1,x_2)$, which leaves $\varepsilon_{33}=0$. Energies are counted per unit length of front. The work terms on two opposite end sections cancel, because the displacements there are equal and the tractions opposite.

The body has no body forces. Tractions $\bar t_i$ are prescribed on the part $S_t$ of its outer boundary and displacements $\bar u_i$ on the rest, $S_u$. The crack faces are free of traction and do not touch. With the strain energy density $W$, the potential energy is

$$\Pi=\int_A W\,dA-\int_{S_t}\bar t_iu_i\,ds,\qquad G=-\frac{d\Pi}{da},$$

where $a$ measures the tip position along $x_1$ and the prescribed data stay fixed. "Straight ahead" is part of this definition: the new faces lie on $x_2=0$. The relation therefore states the energy released by that advance; it does not select the direction of growth.

The elastic constants obey $E=2\mu(1+\nu)$, and $\kappa=3-4\nu$ in plane strain. The intensities are defined by the leading stresses on the line ahead of the tip:

$$(\sigma_{22},\sigma_{12},\sigma_{23})=\frac{(K_I,K_{II},K_{III})}{\sqrt{2\pi r}}\quad(\theta=0).$$

### 2. On "the near-tip field"

Both derivations need displacements that belong to these stresses. Put $z=x_1+ix_2$, $U=u_1+iu_2$ and $k=K_I-iK_{II}$. A bar over a complex quantity means its conjugate. The Kolosov representation of plane isotropic elasticity without body forces reads

$$\sigma_{11}+\sigma_{22}=4\,\mathrm{Re}\,\varphi',\qquad D\equiv\sigma_{22}-\sigma_{11}+2i\sigma_{12}=2(\bar z\varphi''+\psi'),$$

$$2\mu U=\kappa\varphi-z\overline{\varphi'}-\overline{\psi}.$$

Half the sum of the first expression and $\bar D$ gives the traction on lines $x_2=$ const:

$$\sigma_{22}-i\sigma_{12}=\varphi'+\overline{\varphi'}+z\overline{\varphi''}+\overline{\psi'} .$$

The leading singular term with finite energy varies as $r^{-1/2}$. Take

$$\varphi=k\sqrt{\frac{z}{2\pi}},\qquad \psi=m\sqrt{\frac{z}{2\pi}},\qquad A=\frac{1}{2\sqrt{2\pi r}},$$

so that $\varphi'=Ak\,e^{-i\theta/2}$ and $\psi'=Am\,e^{-i\theta/2}$. On the faces, $\theta=\pm\pi$, the traction is

$$\sigma_{22}-i\sigma_{12}=\mp iA\left(k-\tfrac12\bar k-\bar m\right).$$

It vanishes on both for $\bar m=k-\frac12\bar k$. At $\theta=0$ the same formula gives $A(k+\frac12\bar k+\bar m)=2Ak=k/\sqrt{2\pi r}$, which agrees with the definition of the intensities. The displacement follows:

$$2\mu U=\sqrt{\frac{r}{2\pi}}\left[\kappa k\,e^{i\theta/2}-\tfrac12\bar k\,e^{3i\theta/2}-\left(k-\tfrac12\bar k\right)e^{-i\theta/2}\right].$$

At $\theta=\pm\pi$ the $\bar k$ terms cancel and the bracket is $\pm i(\kappa+1)k$. With $\Delta$ for upper face minus lower face,

$$\Delta u_1+i\Delta u_2=\frac{\kappa+1}{\mu}\,(K_{II}+iK_I)\sqrt{\frac{r}{2\pi}} .$$

Thus $K_I$ opens the faces and $K_{II}$ slides them, with equal coefficients.

For mode III, equilibrium makes $u_3$ harmonic, and the faces require $\partial u_3/\partial\theta=0$ at $\theta=\pm\pi$. The term

$$u_3=\frac{2K_{III}}{\mu}\sqrt{\frac{r}{2\pi}}\sin\frac\theta2$$

satisfies both and gives $\sigma_{23}=K_{III}/\sqrt{2\pi r}$ at $\theta=0$. Its jump is $\Delta u_3=(4K_{III}/\mu)\sqrt{r/2\pi}$.

## First derivation: closing the crack

### 3. On "half of traction times opening"

The factor one half comes from Clapeyron's theorem, the independence from the loading device from Betti's theorem. Compare two equilibrium states under the same prescribed data. State 1 has the original crack, with fields $u_i,\sigma_{ij},t_i$. State 2, marked by a prime, has a crack longer by $\delta$.

Clapeyron's theorem states that the strain energy of a linear body in equilibrium is half the boundary work. Hence

$$\Pi=\tfrac12\int_{S_u}t_i\bar u_i\,ds-\tfrac12\int_{S_t}\bar t_iu_i\,ds,$$

and likewise for state 2. Subtraction gives

$$\Pi-\Pi'=\tfrac12\left[\int_{S_u}(t_i-t_i')\bar u_i\,ds-\int_{S_t}\bar t_i(u_i-u_i')\,ds\right].\tag{a}$$

Now cut the body of state 1 along the future increment $0<x_1<\delta$ and apply to the cut surfaces the tractions that acted there. Nothing moves. Both states now belong to the same cut body, and Betti's theorem applies: the tractions of each state do equal work on the displacements of the other.

The upper side of the cut has outward normal $-\mathbf e_2$ and carries $-\sigma_{i2}$; the lower side carries $+\sigma_{i2}$. Their joint work on the displacements of state 2 is $-\int_0^\delta\sigma_{i2}\Delta u_i'\,dx_1$. In state 2 the cut is free, so it contributes no work on the displacements of state 1. Betti's theorem becomes

$$\int_{S_t}\bar t_iu_i'\,ds+\int_{S_u}t_i\bar u_i\,ds-\int_0^\delta\sigma_{i2}\Delta u_i'\,dx_1=\int_{S_t}\bar t_iu_i\,ds+\int_{S_u}t_i'\bar u_i\,ds .$$

Rearranged, it says that the bracket in (a) equals the integral over the cut. Therefore

$$\Pi-\Pi'=\frac12\int_0^\delta\sigma_{i2}(x_1)\,\Delta u_i'(x_1)\,dx_1 .\tag{b}$$

The tips do not spoil the theorem. On a circle of radius $\rho$ about either tip, tractions grow as $\rho^{-1/2}$, displacements stay bounded and the length is proportional to $\rho$, so the work terms vanish as $\rho^{1/2}$.

Equation (b) holds for finite $\delta$. It pairs the traction *before* growth with the opening *after* growth. The split of the boundary into $S_t$ and $S_u$ has dropped out, so prescribed loads and prescribed displacements that produce the same state 1 give the same limit $G$.

### 4. On "insert the singular terms"

The traction is measured from the old tip and the opening from the new one. At $x_1=x$ the distances are $x$ and $\delta-x$. With $K'_n$ for the intensities after growth, the leading terms are

$$\sigma_{i2}\simeq\frac{K_n}{\sqrt{2\pi x}},\qquad \Delta u_i'\simeq\frac{c_nK_n'}{\mu}\sqrt{\frac{\delta-x}{2\pi}},$$

where $c_I=c_{II}=\kappa+1$ and $c_{III}=4$. The pairs $(i,n)$ are $(2,I)$, $(1,II)$ and $(3,III)$.

Let the remainders be bounded by a constant for the traction and by a constant times $\delta-x$ for the opening, uniformly for small $\delta$. Each integral that contains a remainder is then at most of order $\delta^{3/2}$. Division by $\delta$ removes it in the limit. Let the intensities also be continuous in the crack length, so that $K_n'\to K_n$.

Each traction component meets the displacement jump of its own mode. No product such as $K_IK_{II}$ can arise: mode II has neither $\sigma_{22}$ ahead of the tip nor $\Delta u_2$ behind it, and mode I has neither $\sigma_{12}$ nor $\Delta u_1$ there.

### 5. On "the integral is elementary"

With $x=\delta\sin^2t$,

$$\int_0^\delta\sqrt{\frac{\delta-x}{x}}\,dx=2\delta\int_0^{\pi/2}\cos^2t\,dt=\frac{\pi\delta}{2}.$$

Each mode therefore contributes

$$G_n=\lim_{\delta\to0}\frac{1}{2\delta}\,\frac{c_nK_n^2}{2\pi\mu}\,\frac{\pi\delta}{2}=\frac{c_nK_n^2}{8\mu}.$$

For modes I and II, $\kappa+1=4(1-\nu)$ and $\mu=E/[2(1+\nu)]$ give

$$\frac{\kappa+1}{8\mu}=\frac{1-\nu}{2\mu}=\frac{1-\nu^2}{E}.$$

For mode III, $4/(8\mu)=1/(2\mu)$. The sum is the Irwin relation, and the first derivation is complete.

## Second derivation: energy flux into the tip

### 6. On "G equals the contour integral"

This route compares no separate states and closes no crack. It follows the energy while the tip moves. Surround the tip by a disc $D_\rho$ of small radius $\rho$ that travels with it, bounded by the circle $\Gamma$ with normal $n_j$ pointing away from the tip. A dot denotes the derivative with respect to $a$ at fixed material position; $\partial_a$ denotes it at fixed position relative to the tip. Hence

$$\dot u_i=\partial_au_i-u_{i,1}.$$

*Inside the disc.* The energy changes at the rate $\int_{D_\rho}\partial_aW\,dA$. Since $W$ varies as $1/r$ with coefficients taken as differentiable in $a$, this integral is of order $\rho$.

*Outside the disc.* The strain energy changes because the fields change and because $\Gamma$ sweeps over material. With $\dot W=\sigma_{ij}\dot u_{i,j}$, equilibrium and the divergence theorem,

$$\frac{d}{da}\int_{A\setminus D_\rho}W\,dA=\int_{S_t}\bar t_i\dot u_i\,ds-\oint_\Gamma\left(\sigma_{ij}n_j\dot u_i+Wn_1\right)ds .$$

The part $S_u$ is absent because $\dot u_i=0$ there, and the free crack faces do no work. The load term of $\Pi$ cancels the integral over $S_t$. Therefore

$$G=\oint_\Gamma\left(Wn_1-\sigma_{ij}n_ju_{i,1}\right)ds+\oint_\Gamma\sigma_{ij}n_j\,\partial_au_i\,ds+O(\rho).$$

In the second integral the traction is of order $\rho^{-1/2}$, $\partial_au_i$ is bounded and the length is proportional to $\rho$. It vanishes as $\rho\to0$, which leaves

$$G=\lim_{\rho\to0}J_\rho,\qquad J_\rho=\oint_\Gamma\left(Wn_1-t_iu_{i,1}\right)ds,\quad t_i=\sigma_{ij}n_j .$$

### 7. On "substitute the field and integrate"

The leading field suffices. Corrections to $W$ and to $t_iu_{i,1}$ of order $r^{-1/2}$, integrated over a length proportional to $\rho$, vanish in the limit. The in-plane and mode III parts separate, since neither $W$ nor $t_iu_{i,1}$ contains a product of the two.

**Energy term.** In plane strain, with $s=\sigma_{11}+\sigma_{22}$,

$$W=\frac{1}{8\mu}\left[\frac{\kappa-1}{2}s^2+|D|^2\right].$$

The field of comment 2 gives

$$s^2=8\left[|k|^2+\mathrm{Re}(k^2e^{-i\theta})\right]A^2,$$

$$|D|^2=4\left[|k|^2(1+\cos^2\theta)-2\cos\theta\,\mathrm{Re}(k^2e^{-i\theta})\right]A^2.$$

Multiply by $n_1=\cos\theta$ and integrate over the circle. The part from $|D|^2$ vanishes, because every term is an odd power of $\cos\theta$ or contains $\sin\theta\cos^2\theta$. The part from $s^2$ leaves $8\pi A^2\,\mathrm{Re}\,k^2$. With $A^2r=1/(8\pi)$,

$$\oint_\Gamma Wn_1\,ds=\frac{\kappa-1}{16\mu}\,\mathrm{Re}\,k^2=\frac{\kappa-1}{16\mu}\left(K_I^2-K_{II}^2\right).$$

**Work term.** The traction on the circle is $T=t_1+it_2=\frac12(s\,e^{i\theta}-\bar D\,e^{-i\theta})$, or

$$T=A\left[\left(\tfrac12\bar k-k\right)e^{-i\theta/2}+k\,e^{i\theta/2}+\tfrac32\bar k\,e^{3i\theta/2}\right].$$

Differentiating the Kolosov displacement with respect to $x_1$ gives

$$2\mu U_{,1}=A\left[\kappa k\,e^{-i\theta/2}-\left(k+\tfrac12\bar k\right)e^{i\theta/2}+\tfrac12\bar k\,e^{5i\theta/2}\right].$$

Since $t_iu_{i,1}=\mathrm{Re}(\bar TU_{,1})$, integration over $2\pi$ retains the products of equal exponents:

$$\oint_\Gamma t_iu_{i,1}\,ds=\frac{2\pi A^2r}{2\mu}\,\mathrm{Re}\left[\kappa k\left(\tfrac12k-\bar k\right)-\bar k\left(k+\tfrac12\bar k\right)\right]$$

$$=\frac{1}{8\mu}\left[\frac{\kappa-1}{2}\mathrm{Re}\,k^2-(\kappa+1)|k|^2\right].$$

**Difference.** The terms in $\mathrm{Re}\,k^2$ cancel, and

$$J_{\text{in-plane}}=\frac{\kappa+1}{8\mu}|k|^2=\frac{1-\nu^2}{E}\left(K_I^2+K_{II}^2\right).$$

The energy term alone distinguishes mode I from mode II by a sign. The work term removes that distinction.

### 8. On "mode III is similar"

It is shorter. Here $W=K_{III}^2/(4\pi\mu r)$ does not depend on $\theta$, so its product with $\cos\theta$ integrates to zero. The remaining factors are

$$t_3=\mu\frac{\partial u_3}{\partial r}=\frac{K_{III}}{\sqrt{2\pi r}}\sin\frac\theta2,\qquad u_{3,1}=-\frac{K_{III}}{\mu\sqrt{2\pi r}}\sin\frac\theta2 .$$

Hence

$$J_{III}=\frac{K_{III}^2}{2\pi\mu}\int_{-\pi}^{\pi}\sin^2\frac\theta2\,d\theta=\frac{K_{III}^2}{2\mu}.$$

Adding the in-plane part gives the Irwin relation again, and the second derivation is complete.

## The glass plate

### 9. On "combined tension and shear"

Consider a model glass core plate of a chip package, with a straight crack through its thickness on $|x_1|<a$, now measured from the crack centre. The plate is treated as infinite and in plane strain. Remote loading consists of a tension $\sigma_{22}=\sigma>0$ and an in-plane shear $\sigma_{12}=\tau$. The Kolosov–Muskhelishvili solution for this crack has the face displacements

$$\Delta u_1+i\Delta u_2=\frac{\kappa+1}{2\mu}(\tau+i\sigma)\sqrt{a^2-x_1^2}.$$

At a small distance $r$ from a tip the root becomes $\sqrt{2ar}$. Comparison with comment 2 gives $K_I=\sigma\sqrt{\pi a}$, $K_{II}=\tau\sqrt{\pi a}$; and $K_{III}=0$.

Equation (b) supplies a check on the whole crack. Let state 1 be the uncracked plate, with uniform tractions $\sigma$ and $\tau$ on the future crack line. Then

$$\Pi_0-\Pi=\frac12\int_{-a}^{a}(\sigma\Delta u_2+\tau\Delta u_1)\,dx_1=\frac{\kappa+1}{8\mu}\,\pi a^2(\sigma^2+\tau^2).$$

An increase $da$ of the half-length moves two equivalent tips, so $G$ is half the derivative with respect to $a$:

$$G=\frac{\kappa+1}{8\mu}\,\pi a(\sigma^2+\tau^2)=\frac{1-\nu^2}{E}\left(K_I^2+K_{II}^2\right).$$

Omitting the second tip would double $G$.

### 10. On "insert numbers"

The model plate has the assumed constants $E=$ 70 GPa and $\nu=$ 0.2. The given loads are $\sigma=$ 20 MPa and $\tau=$ 10 MPa, and the given half-length is $a=$ 0.1 mm.

| Quantity | Value for the model |
|---|---|
| $K_I$ | 0.354 MPa √m |
| $K_{II}$ | 0.177 MPa √m |
| Mode I part of $G$ | 1.72 J/m² |
| Mode II part of $G$ | 0.431 J/m² |
| $G$ | 2.15 J/m² |

The intensities enter as squares, so the two parts of $G$ stand in the ratio $\tau^2/\sigma^2$. Energies add; the intensities themselves are not added before squaring.

If a mode III intensity equal to $K_I$ were applied, its energy term would exceed the mode I term by the factor $1/(1-\nu)$, here 1.25. The factor comes from the face displacements: $4/\mu$ for mode III against $4(1-\nu)/\mu$ for mode I at equal intensity and distance.

## Premises

### 11. On "under the usual assumptions"

**Both routes** assume small strains, an isotropic and homogeneous linear elastic solid, plane strain as defined in comment 1, no body forces, free faces without contact, and a straight advance. Both use the near-tip field of comment 2. Their independence lies in the energy argument and in the integral, not in that field.

**The closure route** assumes in addition:

- Clapeyron's and Betti's theorems, hence a linear response of the whole body.
- Intensities that are continuous in the crack length, and remainders bounded as in comment 4.
- The field on two lines: tractions ahead of the tip and displacement jumps behind it.

**The flux route** assumes in addition:

- An energy density with $\sigma_{ij}=\partial W/\partial\varepsilon_{ij}$. Reciprocity is not used.
- Near-tip coefficients that are differentiable in $a$, so that the disc energy and the integral with $\partial_au_i$ vanish in the limit.
- The field at all angles around the tip, including $\sigma_{11}$, which the closure integral never calls on.

Under the shared premises and those of either route, the energy released by straight growth is fixed by the three intensities and two elastic constants.